## The computational hydrogen electrode

### 1. The form of the answer

A working electrode W dips into an aqueous solution S that contains protons. A reference electrode R dips into the same solution and is bathed in hydrogen gas. A voltmeter reads $U$ between the two. We want the free energy carried by one proton in S together with one electron in W, since this is the pair that a reduction step at W consumes. Three energies per particle enter: $\tilde\mu_{\mathrm{H^+}}$ for the proton in S, $\tilde\mu_{e}^{W}$ for the electron in W, and $\mu_{\mathrm{H_2}}$ for the molecule in the gas. Each is the change of the total free energy on adding one particle.

None of the three has an absolute meaning. Protons and electrons are separately conserved, so one may add a constant $\delta_p$ to the energy of every proton and a constant $\delta_e$ to the energy of every electron without changing any observable. A hydrogen molecule contains two of each, and therefore

$$\tilde\mu_{\mathrm{H^+}}\to\tilde\mu_{\mathrm{H^+}}+\delta_p,\qquad \tilde\mu_e^W\to\tilde\mu_e^W+\delta_e,\qquad \mu_{\mathrm{H_2}}\to\mu_{\mathrm{H_2}}+2\delta_p+2\delta_e .\tag{1}$$

A shift $\phi_0$ of the zero of the electrostatic potential is the special case $\delta_p=e\phi_0$, $\delta_e=-e\phi_0$, where $e>0$ is the elementary charge throughout. Under (1) the combination $c_1\tilde\mu_{\mathrm{H^+}}+c_2\tilde\mu_e^W+c_3\mu_{\mathrm{H_2}}$ changes by $(c_1+2c_3)\delta_p+(c_2+2c_3)\delta_e$. This vanishes for all shifts only if $c_1=c_2=-2c_3$. Three variables subject to two independent shifts leave one invariant, which can be normalised as

$$D=\tilde\mu_{\mathrm{H^+}}+\tilde\mu_e^W-\tfrac12\mu_{\mathrm{H_2}} .\tag{2}$$

The voltmeter reading is an observable, so it can be related to the three energies only through $D$. The factor $\tfrac12$ and the equal weights of proton and electron are thus fixed before any model is chosen. Since $D$ is an energy and the measured energies at hand are $eU$ and $kT$, the relation has the form $D=eU\,f$, with $f$ a dimensionless function of $eU/kT$, of the acidity and of the gas pressure in units of a standard pressure. Symmetry does not say what $f$ is. Sections 2 to 5 show that $f=-1$ when R is in equilibrium with the same solution.

A second argument fixes how the acidity can enter. In a solution so dilute that the protons do not interact, no concentration is singled out. The change of the proton's chemical potential on multiplying the concentration $c$ by $\lambda$ can then depend only on $\lambda$, and its scale is the thermal energy: $\mu(\lambda c)-\mu(c)=kT\,g(\lambda)$. Two dilutions in sequence give $g(\lambda_1\lambda_2)=g(\lambda_1)+g(\lambda_2)$. Differentiating with respect to $\lambda_1$ at $\lambda_1=1$ gives $\lambda_2\,g'(\lambda_2)=g'(1)$, and with $g(1)=0$ this integrates to

$$\mu(\lambda c)-\mu(c)=\kappa\,kT\ln\lambda ,\qquad \kappa=g'(1).\tag{3}$$

One pH unit is a factor of ten, so it is worth $\kappa\,kT\ln10$. Counting of states in Section 7 gives $\kappa=1$.

### 2. Electrochemical potentials

The interior of a conducting phase at rest has a uniform electrostatic potential $\phi$, its inner or Galvani potential. Bringing a particle of charge $z_ie$ into the phase costs the work $z_ie\phi$ against the macroscopic field, on top of the free energy $\mu_i$ of the short-range interaction with the surroundings and of the mixing entropy. The total is the electrochemical potential,

$$\tilde\mu_i=\mu_i+z_ie\phi .\tag{4}$$

With $z=+1$ for the proton in S and $z=-1$ for the electron in a metal X,

$$\tilde\mu_{\mathrm{H^+}}=\mu_{\mathrm{H^+}}+e\phi_S,\qquad \tilde\mu_e^X=\mu_e^X-e\phi_X .\tag{5}$$

The quantity $\tilde\mu_e^X$ is the Fermi level of the metal. For a neutral molecule $\tilde\mu=\mu$.

Potential differences between phases come from charge stored at their interfaces. Let a metal carry the charge $Q$ at its surface, with $-Q$ in the adjacent solution. If this double layer acts as a capacitor of constant capacitance $C$, its energy is $Q^2/2C$, and

$$\frac{d}{dQ}\frac{Q^2}{2C}=\frac{Q}{C}=\phi_X-\phi_S .\tag{6}$$

For a real double layer $C$ depends on $Q$, but the work of moving $dQ$ from S to X is still $(\phi_X-\phi_S)\,dQ$, and only this differential statement is used in Sections 3 to 5. The number of electrons that charge the interface is negligible against the number in the bulk metal, so $\mu_e^X$ is a constant of the material at given temperature.

The split (4) is partly a matter of convention. A layer of oriented dipoles at a surface may be counted in $\phi$ or in $\mu_i$, and no thermodynamic measurement separates the two, because no charged probe without chemical interactions exists. Between two pieces of the same material the ambiguity cancels, since $\mu_i$ is the same in both. Differences of $\phi$ between different materials, as in (6), (11), (13) and (15), depend on this convention. They appear below in intermediate steps and drop out of (10), (14) and (16), which contain only $\tilde\mu$ values and the potential difference of two leads of one metal. The one relation between measured voltages that keeps such a difference is identified in Section 8. Whenever the hydrogen-electrode relation is written with a plain $\mu$ for the proton and the electron, the symbols have to be read as $\tilde\mu$, and only their sum is independent of the zero of $\phi$; by (2), even the sum has a meaning only relative to $\tfrac12\mu_{\mathrm{H_2}}$.

### 3. Equilibrium at the reference electrode

The reference metal catalyses

$$2\,\mathrm{H^+}(S)+2\,e^-(R)\rightleftharpoons \mathrm{H_2}(g).\tag{7}$$

Let $n$ count turnovers from left to right, on open circuit, at fixed temperature and volumes. After $n$ turnovers the solution holds $N-2n$ protons, the metal has lost $2n$ electrons, the gas holds $M+n$ molecules, and the metal carries the charge $Q=+2ne$ relative to the uncharged interface. The free energy with $n$ held fixed is

$$F(n)=F_S(N-2n)+F_R(N_e-2n)+F_g(M+n)+F_{el}(Q=2ne),\tag{8}$$

where the first three terms are the chemical free energies of the phases and the last is the electrostatic energy. In the canonical ensemble the probability of the value $n$ is proportional to the sum of Boltzmann factors of all states with that $n$, which is $e^{-\beta F(n)}$ with $\beta=1/kT$. For a macroscopic electrode this distribution is sharply peaked, and the peak lies at $dF/dn=0$. Section 10 works out the width and the position of the mean for a finite electrode. The chain rule applied to (8), with $\mu=\partial F/\partial N$ for each phase and (6) for the last term, gives

$$\frac{dF}{dn}=-2\mu_{\mathrm{H^+}}-2\mu_e^R+\mu_{\mathrm{H_2}}+2e(\phi_R-\phi_S)=0 .\tag{9}$$

The terms are regrouped by giving $-2e\phi_S$ to the proton and $+2e\phi_R$ to the electron:

$$-2(\mu_{\mathrm{H^+}}+e\phi_S)-2(\mu_e^R-e\phi_R)+\mu_{\mathrm{H_2}}=0 .$$

By (5), after division by $-2$,

$$\tilde\mu_{\mathrm{H^+}}+\tilde\mu_e^R=\tfrac12\mu_{\mathrm{H_2}}(T,p).\tag{10}$$

At fixed pressure in place of fixed volume the Gibbs energy replaces $F$; its particle-number derivatives are the same chemical potentials, so (10) is unchanged. An electrode obeying (10) in the very solution under study is a reversible hydrogen electrode (RHE). In the language of (2), $D=0$ for it.

Solving (9) for the potential shows what the electrode does physically:

$$e(\phi_R-\phi_S)=\mu_{\mathrm{H^+}}+\mu_e^R-\tfrac12\mu_{\mathrm{H_2}} .\tag{11}$$

The reaction runs until the double layer has charged to the potential that balances the chemical driving force. Equation (10) fails if a second reaction, such as reduction of dissolved oxygen or dissolution of the metal, also exchanges electrons with R. The open-circuit potential is then set by a balance of currents, and (9) does not hold for either reaction.

The symbol $\mathrm{H^+}$ stands for the hydrated proton, and the argument does not require free protons to be the species that reacts. In alkaline solution the electrode reaction is $2\mathrm{H_2O}+2e^-\rightleftharpoons\mathrm{H_2}+2\mathrm{OH^-}$. The autoprotolysis equilibrium $\mathrm{H_2O}\rightleftharpoons\mathrm{H^+}+\mathrm{OH^-}$, treated as in (8) and (9), gives $\tilde\mu_{\mathrm{H^+}}=\mu_{\mathrm{H_2O}}-\tilde\mu_{\mathrm{OH^-}}$, and with this substitution the equilibrium condition of the alkaline reaction is again (10).

### 4. What the voltmeter reads

The voltmeter is joined to W and R by leads of one and the same metal, at one temperature, and it draws no current. Its reading, working minus reference, is the difference of the inner potentials of the two leads $\ell_W$ and $\ell_R$:

$$U=\phi_{\ell_W}-\phi_{\ell_R}.\tag{12}$$

This difference is free of the ambiguity of Section 2 because the leads are the same material. Electrons cross each metal–lead contact freely. If $j$ electrons pass from the metal X to its lead, the chemical free energy changes at the rate $\mu_e^{\ell}-\mu_e^X$, and the electrostatic energy at the rate $-e(\phi_\ell-\phi_X)$, since a charge $-e$ moves from $\phi_X$ to $\phi_\ell$. Stationarity in $j$ gives $\mu_e^\ell-e\phi_\ell=\mu_e^X-e\phi_X$, or

$$\tilde\mu_e^{\ell_X}=\tilde\mu_e^X,\qquad \phi_{\ell_X}-\phi_X=\frac{\mu_e^\ell-\mu_e^X}{e}.\tag{13}$$

Now multiply (12) by $e$, add and subtract the common chemical part $\mu_e^\ell$, and use (5) and then (13):

$$eU=(\mu_e^\ell-e\phi_{\ell_R})-(\mu_e^\ell-e\phi_{\ell_W})=\tilde\mu_e^{\ell_R}-\tilde\mu_e^{\ell_W}=\tilde\mu_e^R-\tilde\mu_e^W .\tag{14}$$

A voltmeter measures a difference of Fermi levels, and the lead material has dropped out. The order of the terms is reversed relative to (12) because the electron's charge is negative: a more positive $U$ means a lower Fermi level in W. Inserting (5) for both electrodes into (14) gives

$$U=(\phi_W-\phi_R)+\frac{\mu_e^R-\mu_e^W}{e},\tag{15}$$

so the difference of the inner potentials of the electrodes equals $U$ only when their chemical parts agree. If the two contacts are at different temperatures, $\mu_e^\ell$ differs between the leads and a thermoelectric term appears in (14).

### 5. The relation on the reversible scale

Let $U_{\rm RHE}$ be the reading against the electrode of Section 3. From (14), $\tilde\mu_e^W=\tilde\mu_e^R-eU_{\rm RHE}$. Add $\tilde\mu_{\mathrm{H^+}}$ to both sides. When the solution is in equilibrium and no current flows through it, $\tilde\mu_{\mathrm{H^+}}$ is uniform in S, since protons would otherwise lower the free energy by moving. The value near W is then the value in (10), and

$$\tilde\mu_{\mathrm{H^+}}+\tilde\mu_e^W=\left(\tilde\mu_{\mathrm{H^+}}+\tilde\mu_e^R\right)-eU_{\rm RHE}=\tfrac12\mu_{\mathrm{H_2}}(T,p)-eU_{\rm RHE}.\tag{16}$$

This is $D=-eU_{\rm RHE}$, the form anticipated in Section 1 with $f=-1$. The left side refers to a hydrated ion and to an electron in a charged metal, both hard to compute from electronic structure. The right side needs one gas molecule and a meter reading. The replacement of the left side by the right side is the computational hydrogen electrode.

No pH appears in (16), and no model of the solution was used. The acidity changes $\tilde\mu_{\mathrm{H^+}}$, but by (10) it changes the Fermi level of the reference by the opposite amount, and the reading is taken against that moving level. The solution potential has also dropped out: raising all potentials by $\phi_0$ adds $e\phi_0$ to the proton term and $-e\phi_0$ to the electron term.

Nothing was assumed about equilibrium between W and hydrogen. At $U_{\rm RHE}=0$ the pair has the free energy of half a molecule. At $U_{\rm RHE}<0$ it has more, so hydrogen evolution at W is downhill, and at $U_{\rm RHE}>0$ hydrogen oxidation is. Whether these reactions run is a matter of kinetics. If they run fast enough to pass an appreciable current, $\tilde\mu_{\mathrm{H^+}}$ is no longer uniform. Keeping the two values apart in the step leading to (16) gives

$$\tilde\mu_{\mathrm{H^+}}^{(W)}+\tilde\mu_e^W=\tfrac12\mu_{\mathrm{H_2}}-eU_{\rm RHE}+\left[\tilde\mu_{\mathrm{H^+}}^{(W)}-\tilde\mu_{\mathrm{H^+}}^{(R)}\right],\tag{17}$$

where the superscripts mark the solution next to each electrode. By (5) the bracket contains both the ohmic drop of $\phi_S$ and the change of local acidity.

The free energy of a proton in solution and an electron in the working electrode has been reduced to half that of a hydrogen molecule minus $eU_{\rm RHE}$, with no pH term and no model of the solution. It remains to evaluate the chemical potentials of the gas and the proton, to convert to the standard scale, and to apply the relation to reactions.
